**Fourth-order commutator-free Magnus step with extrapolated Kohn-Sham potential**

For i dψ/dt = H(t)ψ in atomic units and step h, the propagator exp[−ih(α₂H₁+α₁H₂)] exp[−ih(α₁H₁+α₂H₂)], with α₁,₂ = 1/4 ± √3/6 and H_k = H(t + c_k h), c₁,₂ = 1/2 ∓ √3/6, has order 4, and extrapolating the Hartree-exchange potential V with a polynomial of degree q gives order min(4, q+1) after a good start. The program solves the order conditions by matching the product to the Dyson series in non-commuting words a_k (Taylor coefficients of −iH about the midpoint), extracts the h⁵ defect and asserts it against random matrices. It asserts orders 4, 2, 4 and 3 for the scheme, exchanged factors and Taylor exponentials of degree 4 and 3, together with the Duhamel bound, the Lagrange remainder and the Adams-Bashforth values of the node-averaged weights. For a kicked and driven two-electron soft-Coulomb model atom on a 51-point grid it compares with an adaptive Runge-Kutta solution of the same grid equations and asserts orders 1 to 4 for q = 0 to 3. It asserts order 2 for a frozen history after a kick, with the leading error reproduced by the initial phase exp(ih²V′(0)/12), order 4 for a frozen history under a sudden field, and orders 2 and 4 for one and two sweeps of the block start. The output shows an orbital error falling from 2.5×10⁻⁶ at h = 0.1 to 6.6×10⁻¹⁰ at h = 0.0125, and an error about 500 times smaller at h = 0.025 when the reference potential replaces the extrapolated one.

## Check in Python

```python
# Result under test (Hartree atomic units), for i dpsi/dt = H(t) psi, A = -iH, step h:
#   U = exp[-ih(al2 H1 + al1 H2)] exp[-ih(al1 H1 + al2 H2)],  al1,2 = 1/4 +- sqrt3/6,
#   H_k = H(t + c_k h), c_1,2 = 1/2 -+ sqrt3/6, is the unique two-node two-exponential
#   propagator of order 4. With the Kohn-Sham Hxc potential V extrapolated by a polynomial of
#   degree q through past steps the global order is min(4, q+1), given a good start.
#   Frozen history after a kick: order 2, error = initial phase exp(-i S1 h^2 V'(0)), S1=-1/12;
#   frozen history for a suddenly applied field: order 4 (S2=0); block start needs two sweeps.
# Symbols: a_k Taylor coefficients of A about the midpoint (grade k+1); x,y,z,w weights of
#   a0..a3 in each exponent; c orbital vector on the grid (norm 1, doubly occupied).
import numpy as np, sympy as sp
from math import comb, factorial
from scipy.linalg import expm, logm
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants as pc

rng = np.random.default_rng(1)
R = sp.Rational
norm = np.linalg.norm
order = lambda e1, e2: float(np.log2(e1 / e2))

# ---------- free algebra: Dyson series against the product of exponentials ----------
grade = lambda wd: sum(k + 1 for k in wd)
def words(g):
    if g == 0:
        return [()]
    return [(k,) + r for k in range(g) for r in words(g - k - 1)]
def mul(P, Q, G):
    out = {}
    for u, a in P.items():
        for v, b in Q.items():
            if grade(u) + grade(v) <= G:
                out[u + v] = out.get(u + v, 0) + a * b
    return {k: sp.expand(v) for k, v in out.items()}
def wexp(X, G):
    out, term = {(): sp.Integer(1)}, {(): sp.Integer(1)}
    for m in range(1, G + 1):
        term = mul(term, X, G)
        for k, v in term.items():
            out[k] = out.get(k, 0) + v / factorial(m)
    return out
s = sp.symbols('s')
def dyson(wd):  # time-ordered integral over -1/2 < s_n < ... < s_1 < 1/2
    p = sp.Poly(1, s, domain='QQ')
    for k in reversed(wd):
        p = (p * sp.Poly(s**k, s, domain='QQ')).integrate()
        p = p - sp.Poly(p.eval(R(-1, 2)), s, domain='QQ')
    return p.eval(R(1, 2))
exact = {wd: dyson(wd) for g in range(1, 6) for wd in words(g)}

x1, x2, y1, y2, z1, z2, w1, w2 = sp.symbols('x1 x2 y1 y2 z1 z2 w1 w2')
prod = mul(wexp({(0,): x2, (1,): y2, (2,): z2, (3,): w2}, 4),
           wexp({(0,): x1, (1,): y1, (2,): z1, (3,): w1}, 4), 4)
sol = {}
for g, unk in zip(range(1, 5), ([x2], [y2], [y1, z2], [x1, z1, w2])):
    eqs = [sp.expand((prod[wd] - exact[wd]).subs(sol)) for wd in words(g)]
    new = sp.solve([e for e in eqs if e != 0], unk, dict=True)
    assert len(new) == 1
    sol = {k: sp.expand(v.subs(new[0])) for k, v in sol.items()}
    sol.update(new[0])
assert [sol[v] for v in (x1, x2, y1, y2, z1, z2)] == [R(1, 2), R(1, 2), R(-1, 6), R(1, 6), R(1, 24), R(1, 24)]
assert sp.expand(sol[w2] + w1) == 0
print("order conditions: x1,x2,y1,y2,z1,z2,w2 =", [sol[v] for v in (x1, x2, y1, y2, z1, z2, w2)])

s1, s2, g1, g2 = sp.symbols('s1 s2 g1 g2')
gs = sp.solve([g1 + g2 - 1, g1 * s1 + g2 * s2], [g1, g2], dict=True)[0]
m2 = sp.cancel(sp.together((g1 * s1**2 + g2 * s2**2).subs(gs)))
m3 = sp.cancel(sp.together((g1 * s1**3 + g2 * s2**3).subs(gs)))
nod = sp.solve([m2 - sol[z1] - sol[z2], m3], [s1, s2], dict=True)
nod = [d for d in nod if float(d[s1]) < float(d[s2])]
assert len(nod) == 1
S1n, S2n = nod[0][s1], nod[0][s2]
def weights(xv, yv):
    d = sp.solve([g1 + g2 - xv, g1 * S1n + g2 * S2n - yv], [g1, g2], dict=True)[0]
    return sp.simplify(d[g1]), sp.simplify(d[g2])
wa, wb = weights(sol[x1], sol[y1]), weights(sol[x2], sol[y2])
assert sp.simplify(wa[0] - R(1, 4) - sp.sqrt(3) / 6) == 0 and sp.simplify(wa[1] - R(1, 4) + sp.sqrt(3) / 6) == 0
assert sp.simplify(wb[0] - wa[1]) == 0 and sp.simplify(wb[1] - wa[0]) == 0
mom = lambda wt: {(k,): sp.simplify(wt[0] * S1n**k + wt[1] * S2n**k) for k in range(5)}
full = mul(wexp(mom(wb), 5), wexp(mom(wa), 5), 5)
res = {wd: sp.simplify(full[wd] - exact[wd]) for wd in exact}
assert all(res[wd] == 0 for wd in res if grade(wd) <= 4)
assert any(res[wd] != 0 for wd in words(5))
al1, al2 = float(wa[0]), float(wa[1])
cn = np.array([0.5 + float(S1n), 0.5 + float(S2n)])
assert np.allclose(cn, 0.5 + 0.5 * np.polynomial.legendre.leggauss(2)[0], atol=1e-14)
print(f"nodes c1, c2 = {cn[0]:.7f}, {cn[1]:.7f}")
print(f"weights al1, al2 = {al1:.7f}, {al2:.7f}; doubled {2*al1:.7f}, {2*al2:.7f}")
print(f"|al1|+|al2| = {abs(al1)+abs(al2):.7f}")

def wcomm(P, Q):
    a, b = mul(P, Q, 5), mul(Q, P, 5)
    return {k: a.get(k, 0) - b.get(k, 0) for k in set(a) | set(b)}
def lie_basis(a, cm):
    return [a[4], cm(a[0], a[3]), cm(a[1], a[2]), cm(a[0], cm(a[0], a[2])),
            cm(a[1], cm(a[0], a[1])), cm(a[0], cm(a[0], cm(a[0], a[1])))]
basis = lie_basis([{(k,): sp.Integer(1)} for k in range(5)], wcomm)
cs = sp.symbols('e0:6')
eqs = [sum(c * b.get(wd, 0) for c, b in zip(cs, basis)) - res[wd] for wd in words(5)]
ls = sp.solve([e for e in eqs if e != 0], list(cs), dict=True)
assert len(ls) == 1
defect = [ls[0][c] for c in cs]
print("grade-5 defect (method - exact): a4,[a0,a3],[a1,a2] :", defect[:3])
print("  [a0,[a0,a2]],[a1,[a0,a1]],[a0,[a0,[a0,a1]]] :", defect[3:])

# ---------- matrix tests ----------
def herm(n, size=1.0):
    M = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    M = M + M.conj().T
    return size * M / norm(M, 2)
am = [-1j * herm(4) for _ in range(5)]
Lm = sum(float(c) * b for c, b in zip(defect, lie_basis(am, lambda P, Q: P @ Q - Q @ P)))
rel = []
for h in (0.1, 0.05):
    b = [sum(comb(k, m) * (-h / 2)**(k - m) * am[k] for k in range(m, 5)) for m in range(5)]
    Uc = [np.eye(4, dtype=complex)]
    for n in range(40):  # power-series solution of dU/dt = A U
        Uc.append(sum(b[k] @ Uc[n - k] for k in range(min(n, 4) + 1)) / (n + 1))
    Uex = sum(u * h**n for n, u in enumerate(Uc))
    A1, A2 = (sum(am[k] * ((c - 0.5) * h)**k for k in range(5)) for c in cn)
    Um = expm(h * (al2 * A1 + al1 * A2)) @ expm(h * (al1 * A1 + al2 * A2))
    rel.append(norm((logm(Um) - logm(Uex)) / h**5 - Lm) / norm(Lm))
assert rel[1] < 0.02 and rel[0] / rel[1] > 3
print(f"defect vs matrices, relative deviation at h=0.1, 0.05: {rel[0]:.2e}, {rel[1]:.2e}")

Ha, Hb, Hc = herm(4, 1.5), herm(4), herm(4)
Ht = lambda t: Ha + np.sin(t) * Hb + np.cos(2 * t) * Hc
u0 = np.array([1, 0, 0, 0], complex)
uref = solve_ivp(lambda t, u: -1j * Ht(t) @ u, (0, 2), u0, method='DOP853', rtol=1e-13, atol=1e-13).y[:, -1]
def lin(h, swap=False, taylor=None):
    def ex(X):
        if taylor is None:
            return expm(X)
        return sum(np.linalg.matrix_power(X, m) / factorial(m) for m in range(taylor + 1))
    u = u0
    for n in range(round(2 / h)):
        H1, H2 = Ht((n + cn[0]) * h), Ht((n + cn[1]) * h)
        F, S = ex(-1j * h * (al1 * H1 + al2 * H2)), ex(-1j * h * (al2 * H1 + al1 * H2))
        u = F @ (S @ u) if swap else S @ (F @ u)
    return norm(u - uref)
for name, kw, p in (("as derived", {}, 4), ("factors swapped", dict(swap=True), 2),
                    ("Taylor degree 4", dict(taylor=4), 4), ("Taylor degree 3", dict(taylor=3), 3)):
    o = order(lin(0.05, **kw), lin(0.025, **kw))
    assert abs(o - p) < 0.25
    print(f"4x4 linear test, {name}: order {o:.2f}")
worst = 0
for _ in range(20):
    H, D = herm(6, 50.0), herm(6, rng.uniform(0.01, 3))
    worst = max(worst, norm(expm(-0.3j * (H + D)) - expm(-0.3j * H), 2) / (0.3 * norm(D, 2)))
assert worst <= 1 + 1e-10
print(f"Duhamel bound, largest ratio to h|D|: {worst:.3f}")

# ---------- extrapolation weights ----------
def lagr(nodes, th):
    out = []
    for a in nodes:
        p = 1
        for b in nodes:
            if b != a:
                p = p * (th - b) / (a - b)
        out.append(p)
    return out
past = [0, -1, -2, -3]
lw = [np.array(lagr(past, c)) for c in cn]
ab = [sp.integrate(sp.expand(p), (s, 0, 1)) for p in lagr([sp.Integer(a) for a in past], s)]
assert np.allclose(0.5 * (lw[0] + lw[1]), [float(a) for a in ab], atol=1e-13)
rem = [c * (c + 1) * (c + 2) * (c + 3) / 24 for c in cn]
for c, l, r in zip(cn, lw, rem):
    hh = 0.01
    q = (np.exp(c * hh) - l @ np.exp(np.array(past) * hh)) / (r * hh**4)
    assert np.exp(-3 * hh) < q < np.exp(c * hh)
Lam = [np.abs(l).sum() for l in lw]
for k in (0, 1):
    print(f"cubic weights at c{k+1}:", " ".join(f"{v:.6f}" for v in lw[k]))
print("node-averaged weights:", ab)
print(f"remainder constants {rem[0]:.6f}, {rem[1]:.6f}, mean {np.mean(rem):.6f}")
print(f"Lambda1, Lambda2 = {Lam[0]:.5f}, {Lam[1]:.5f}")
Ssum = lambda m: -sum(ab[j] * R((n - j)**m, factorial(m)) for n in range(3) for j in range(4) if n < j)
assert Ssum(1) == R(-1, 12) and Ssum(2) == 0
print("frozen-history sums S1, S2 =", Ssum(1), ",", Ssum(2))

# ---------- model atom, two electrons, exact exchange V = v_H/2 ----------
N, dx, Tf, kick, E0, om, Es = 51, 0.4, 4.0, 0.3, 0.05, 0.5, 0.2
x = dx * (np.arange(N) - N // 2)
lap = (-30 * np.eye(N) + 16 * (np.eye(N, k=1) + np.eye(N, k=-1)) - np.eye(N, k=2) - np.eye(N, k=-2)) / (12 * dx**2)
H0 = -0.5 * lap - np.diag(2 / np.sqrt(x**2 + 1))
W = 1 / np.sqrt((x[:, None] - x[None, :])**2 + 1)
Vof = lambda c: W @ (c.real**2 + c.imag**2)
V = np.zeros(N)
for _ in range(200):
    ev, U = np.linalg.eigh(H0 + np.diag(V))
    V = 0.5 * V + 0.5 * Vof(U[:, 0])
cg = U[:, 0].astype(complex)
assert norm((H0 + np.diag(Vof(cg))) @ cg - ev[0] * cg) < 1e-11
Lip = 2 * W.max()
for _ in range(50):
    p = cg + 0.3 * (rng.normal(size=N) + 1j * rng.normal(size=N)) * rng.uniform()
    p /= norm(p)
    assert np.abs(Vof(p) - Vof(cg)).max() <= Lip * norm(p - cg)
eV, tas = pc['Hartree energy in eV'][0], pc['atomic unit of time'][0] * 1e18
print(f"grid: {N} points, dx = {dx} bohr, |T| = {norm(0.5*lap, 2):.2f} Ha, final time {Tf} au = {Tf*tas:.2f} as")
print(f"kick {kick} 1/bohr, field {E0} au, omega {om} Ha; sudden field {Es} au")
print(f"orbital energy {ev[0]:.6f} Ha = {ev[0]*eV:.4f} eV; KS gap {ev[1]-ev[0]:.6f} Ha")
print(f"L = {Lip:.3f} Ha, K = {(abs(al1)+abs(al2))*sum(Lam)*Lip:.3f} Ha")

laser = lambda t: E0 * np.sin(om * t)
sudden = lambda t: Es
rhs = lambda t, c, f: -1j * (H0 @ c + (f(t) * x + Vof(c)) * c)
def ref(c0, f, tol=3e-14):
    return solve_ivp(rhs, (0, Tf), c0, args=(f,), method='DOP853', rtol=tol, atol=tol, dense_output=True)
def half(d, c, h):
    e, Q = np.linalg.eigh(H0 + np.diag(d))
    return Q @ (np.exp(-0.5j * h * e) * (Q.T @ c))
def step(c, t, h, f, Va, Vb):
    v1, v2 = f(t + cn[0] * h) * x + Va, f(t + cn[1] * h) * x + Vb
    return half(2 * (al2 * v1 + al1 * v2), half(2 * (al1 * v1 + al2 * v2), c, h), h)
def block(c0, f, h, sweeps):
    Vs = np.array([Vof(c0)] * 4)
    for _ in range(sweeps):
        c, new = c0, [Vs[0]]
        for n in range(3):
            Va, Vb = (np.array(lagr([0, 1, 2, 3], n + ck)) @ Vs for ck in cn)
            c = step(c, n * h, h, f, Va, Vb)
            new.append(Vof(c))
        Vs = np.array(new)
    return c, list(Vs)
def run(c0, f, h, deg=3, sweeps=2, dense=None):  # sweeps=0: frozen history
    if sweeps and dense is None:
        c, hist = block(c0, f, h, sweeps)
        n0 = 3
    else:
        c, hist, n0 = c0, [Vof(c0)] * 4, 0
    l = [np.array(lagr(past[:deg + 1], ck)) for ck in cn]
    for n in range(n0, round(Tf / h)):
        if dense is None:
            M = np.array([hist[-1 - j] for j in range(deg + 1)])
            Va, Vb = l[0] @ M, l[1] @ M
        else:
            Va, Vb = (Vof(dense((n + ck) * h)) for ck in cn)
        c = step(c, n * h, h, f, Va, Vb)
        hist = hist[1:] + [Vof(c)]
    return c

c0 = np.exp(1j * kick * x) * cg
rk = ref(c0, laser)
cref = rk.y[:, -1]
dref = norm(cref - ref(c0, laser, 3e-13).y[:, -1])
assert dref < 5e-11
xm = lambda c: 2 * float(x @ np.abs(c)**2)
print(f"reference: <x> total = {xm(cref):.9f} bohr, change under 10x tolerance {dref:.1e}")
errs = []
for h in (0.1, 0.05, 0.025, 0.0125):
    c = run(c0, laser, h)
    errs.append(norm(c - cref))
    assert abs(norm(c) - 1) < 1e-11
    o = f", order {order(errs[-2], errs[-1]):.2f}" if len(errs) > 1 else ""
    print(f"cubic, 2 sweeps, h={h} au ({h*tas:.3f} as): err {errs[-1]:.3e}, <x> {xm(c):.9f} bohr{o}")
assert abs(order(errs[2], errs[3]) - 4) < 0.3
print(f"norm deviation at smallest h: {abs(norm(c)-1):.1e}")
hp = (0.025, 0.0125)
def pair(label, p, target, c_in, f, hs=hp, **kw):
    out = [run(c_in, f, h, **kw) for h in hs]
    e = [norm(c - target) for c in out]
    assert abs(order(*e) - p) < 0.3
    print(f"{label}: err {e[0]:.3e}, {e[1]:.3e} (h={hs[0]}, {hs[1]} au), order {order(*e):.2f}")
    return out, e
for q in range(4):
    pair(f"degree {q}, 4 sweeps", q + 1, cref, c0, laser, deg=q, sweeps=4)
pair("reference V at nodes", 4, cref, c0, laser, hs=(0.05, 0.025), dense=rk.sol)
pair("cubic, 1 sweep", 2, cref, c0, laser, sweeps=1)
es, eVv = [], []
for h in hp:
    c, Vs = block(c0, laser, h, 1)
    es.append(norm(c - rk.sol(3 * h)))
    eVv.append(np.abs(Vs[3] - Vof(rk.sol(3 * h))).max())
assert abs(order(*es) - 2) < 0.3 and abs(order(*eVv) - 3) < 0.3
print(f"after one sweep at t=3h: state order {order(*es):.2f}, potential order {order(*eVv):.2f}")
out, ef = pair("frozen history, kick", 2, cref, c0, laser, sweeps=0)
Vdot = W @ (2 * (c0.conj() * rhs(0.0, c0, laser)).real)
left, pred = [], []
for h, c in zip(hp, out):
    cp = ref(np.exp(-1j * float(Ssum(1)) * h**2 * Vdot) * c0, laser).y[:, -1]
    left.append(norm(c - cp))
    pred.append(norm(cp - cref))
assert left[1] < 0.1 * ef[1] and order(*left) > 2.6
print(f"max|V'(0)| = {np.abs(Vdot).max():.5f} Ha/au; predicted err {pred[0]:.3e}, {pred[1]:.3e}")
print(f"left after removing predicted phase: {left[0]:.3e}, {left[1]:.3e}")
Hs = H0 + np.diag(Es * x + Vof(cg))
Vd1 = W @ (2 * (cg.conj() * rhs(0.0, cg, sudden)).real)
Vd2 = W @ (2 * np.abs(Hs @ cg)**2 - 2 * (cg.conj() * (Hs @ (Hs @ cg))).real)
assert np.abs(Vd1).max() < 1e-12 and np.abs(Vd2).max() > 1e-2
print(f"sudden field: max|V'(0)| = {np.abs(Vd1).max():.1e} Ha/au, max|V''(0)| = {np.abs(Vd2).max():.5f} Ha/au^2")
pair("frozen history, sudden field", 4, ref(cg, sudden).y[:, -1], cg, sudden, sweeps=0)
print("ALL CHECKS PASSED")
```

Printed output:

```
order conditions: x1,x2,y1,y2,z1,z2,w2 = [1/2, 1/2, -1/6, 1/6, 1/24, 1/24, -w1]
nodes c1, c2 = 0.2113249, 0.7886751
weights al1, al2 = 0.5386751, -0.0386751; doubled 1.0773503, -0.0773503
|al1|+|al2| = 0.5773503
grade-5 defect (method - exact): a4,[a0,a3],[a1,a2] : [-1/180, 1/180, 1/360]
  [a0,[a0,a2]],[a1,[a0,a1]],[a0,[a0,[a0,a1]]] : [-1/360, -1/2160, 1/2880]
defect vs matrices, relative deviation at h=0.1, 0.05: 1.27e-03, 3.18e-04
4x4 linear test, as derived: order 4.00
4x4 linear test, factors swapped: order 2.00
4x4 linear test, Taylor degree 4: order 4.00
4x4 linear test, Taylor degree 3: order 3.00
Duhamel bound, largest ratio to h|D|: 0.596
cubic weights at c1: 1.433660 -0.750339 0.411022 -0.094344
cubic weights at c2: 3.149673 -4.166328 2.672311 -0.655656
node-averaged weights: [55/24, -59/24, 37/24, -3/8]
remainder constants 0.075742, 0.621017, mean 0.348380
Lambda1, Lambda2 = 2.68936, 10.64397
frozen-history sums S1, S2 = -1/12 , 0
grid: 51 points, dx = 0.4 bohr, |T| = 16.65 Ha, final time 4.0 au = 96.76 as
kick 0.3 1/bohr, field 0.05 au, omega 0.5 Ha; sudden field 0.2 au
orbital energy -0.750309 Ha = -20.4169 eV; KS gap 0.493755 Ha
L = 2.000 Ha, K = 15.396 Ha
reference: <x> total = 0.297385828 bohr, change under 10x tolerance 1.1e-11
cubic, 2 sweeps, h=0.1 au (2.419 as): err 2.537e-06, <x> 0.297384546 bohr
cubic, 2 sweeps, h=0.05 au (1.209 as): err 1.632e-07, <x> 0.297385768 bohr, order 3.96
cubic, 2 sweeps, h=0.025 au (0.605 as): err 1.038e-08, <x> 0.297385825 bohr, order 3.97
cubic, 2 sweeps, h=0.0125 au (0.302 as): err 6.554e-10, <x> 0.297385828 bohr, order 3.99
norm deviation at smallest h: 1.1e-15
degree 0, 4 sweeps: err 7.243e-04, 3.693e-04 (h=0.025, 0.0125 au), order 0.97
degree 1, 4 sweeps: err 1.304e-05, 3.272e-06 (h=0.025, 0.0125 au), order 1.99
degree 2, 4 sweeps: err 2.487e-07, 3.196e-08 (h=0.025, 0.0125 au), order 2.96
degree 3, 4 sweeps: err 9.668e-09, 6.100e-10 (h=0.025, 0.0125 au), order 3.99
reference V at nodes: err 3.240e-10, 2.025e-11 (h=0.05, 0.025 au), order 4.00
cubic, 1 sweep: err 1.150e-04, 2.878e-05 (h=0.025, 0.0125 au), order 2.00
after one sweep at t=3h: state order 2.00, potential order 3.00
frozen history, kick: err 2.124e-06, 5.329e-07 (h=0.025, 0.0125 au), order 1.99
max|V'(0)| = 0.06243 Ha/au; predicted err 2.134e-06, 5.335e-07
left after removing predicted phase: 2.220e-08, 1.389e-09
sudden field: max|V'(0)| = 0.0e+00 Ha/au, max|V''(0)| = 0.04163 Ha/au^2
frozen history, sudden field: err 6.966e-09, 4.360e-10 (h=0.025, 0.0125 au), order 4.00
ALL CHECKS PASSED
```
